# Metal thickness per cycle in surface-limited redox replacement: verification in Python

```python
# Surface-limited redox replacement: thickness of metal P added per cycle.
# Result under test: h = eta*(m/p)*theta*sigma*Omega = eta*(m/p)*theta*d
#   m, p    : electrons released per sacrificial atom M, needed per atom P
#   theta   : sacrificial atoms per surface atom of P
#   sigma, d, Omega : areal atom density, layer spacing, atomic volume of P
#   eta     = phi*(1 - x + kappa); the simple model sets kappa = 0
#   phi     : share of consumed electrons that goes to retained P
#   x       : buried (unreplaced) fraction of M
#   kappa   : double-layer charge C*dE divided by sacrificial charge
# Charges are in uC/cm2, lengths of the lattice in nm, diffusion in cm and s.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

e = const.e
F = const.e * const.N_A
temperature = 298.0
f = const.e / (const.k * temperature)

# Rough typical inputs: Cu monolayer replaced by Pt on Pt(111)
m, p, n_side = 2, 4, 4
theta, x = 1.0, 0.02
a_pt, a_cu = 0.392, 0.361            # nm
c_pt, c_o2, c_air = 0.2, 0.005, 0.25  # mM
D_pt, D_o2 = 1e-5, 2e-5              # cm2/s
delta = 2e-3                         # cm
C_dl = 30.0                          # uF/cm2
E_start, E_stop = 0.30, 0.70         # V
target = 5.0                         # nm


# --- Lattice geometry from enumerated fcc points ---
def plane_geometry(a, normal):
    r = range(-3, 4)
    pts = np.array([(i, j, k) for i in r for j in r for k in r
                    if (i + j + k) % 2 == 0])
    normal = np.array(normal)
    height = pts @ normal
    spacing = height[height > 0].min() / np.linalg.norm(normal) * a / 2
    flat = pts[height == 0]
    cross = np.cross(flat[:, None, :], flat[None, :, :])
    areas = np.linalg.norm(cross, axis=2)
    area = areas[areas > 1e-9].min() * (a / 2)**2
    return 1 / area, spacing


omega_pt, omega_cu = a_pt**3 / 4, a_cu**3 / 4
for normal in [(1, 1, 1), (1, 0, 0), (1, 1, 0)]:
    density, spacing = plane_geometry(a_pt, normal)
    assert abs(density * omega_pt / spacing - 1) < 1e-10
sigma, d = plane_geometry(a_pt, (1, 1, 1))


# --- Derived formulas ---
def share_from_flux(p_ion, c_ion, c_side):
    useful = p_ion * c_ion * D_pt
    return useful / (useful + n_side * c_side * D_o2)


def thickness(eta_value, p_ion):
    return eta_value * m / p_ion * theta * sigma * omega_pt


Q = m * e * theta * sigma * 1e14 * 1e6
phi = share_from_flux(p, c_pt, c_o2)
eta = phi * (1 - x)
h = thickness(eta, p)
kappa = C_dl * (E_stop - E_start) / Q
h_dl = thickness(phi * (1 - x + kappa), p)

# --- Random electron bookkeeping, atom by atom ---
rng = np.random.default_rng(7)


def count_replacement(m_, p_, n_, buried, low_valence, side_events):
    atoms = 400000
    dissolved = rng.random(atoms) >= buried
    released = m_ - (rng.random(atoms) < low_valence)
    electrons = int(released[dissolved].sum())
    is_side = rng.random(electrons // min(p_, n_) + 2) < side_events
    used = np.cumsum(np.where(is_side, n_, p_))
    return np.count_nonzero(~is_side & (used <= electrons)) / atoms


worst_count = 0.0
for m_, p_, n_, xb, y, q in [(2, 4, 4, .02, 0, .05), (2, 4, 2, .1, .2, .15),
                             (2, 2, 4, .05, .1, .1), (2, 3, 4, 0, .3, .2),
                             (2, 1, 2, .2, 0, .3)]:
    share = p_ * (1 - q) / (p_ * (1 - q) + n_ * q)
    expected = share * (1 - xb) * (m_ - y) / p_
    counted = count_replacement(m_, p_, n_, xb, y, q)
    worst_count = max(worst_count, abs(counted / expected - 1))
assert worst_count < 0.01   # sampling noise is a few parts in a thousand


# --- Open-circuit model with finite kinetics and a double layer ---
def limiting_current(electrons, D, c_mM):
    return electrons * F * D * c_mM * 1e-6 / delta * 1e6


def open_circuit(rate, c_side):
    j_pt = limiting_current(p, D_pt, c_pt)
    j_side = limiting_current(n_side, D_o2, c_side)

    def rhs(t, s):
        q_m, E, q_p = s
        dissolve = rate * q_m * math.exp(f * (E - 0.55))
        plate = j_pt / (1 + math.exp(f * (E - 0.75)))
        side = j_side / (1 + math.exp(f * (E - 0.85)))
        return [-dissolve, (plate + side - dissolve) / C_dl, plate]

    def reached(t, s):
        return s[1] - E_stop
    reached.direction = 1
    sol = solve_ivp(rhs, (0, 20), [(1 - x) * Q, E_start, 0.0],
                    method="Radau", rtol=1e-7, atol=1e-8, events=reached)
    assert sol.success and len(sol.t_events[0]) == 1
    return sol.t_events[0][0], sol.y_events[0][0][2], sol.y[2, -1]


runs = [open_circuit(rate, c_o2) for rate in (1.0, 10.0, 100.0)]
predicted = phi * (1 - x + kappa) * Q
for _, plated, late in runs:
    assert abs(plated / predicted - 1) < 0.006  # small M residue at E_stop
    assert abs(plated / (eta * Q) - 1) > 0.015  # double layer is resolved
    assert 0 <= late - plated < 0.02 * plated   # growth limits itself
yields = np.array([run[1] for run in runs])
rate_spread = np.ptp(yields) / yields.mean()
assert rate_spread < 0.006
t_run, plated, late = runs[1]
h_run = plated * 1e-6 / (p * e) * 1e-14 * omega_pt
phi_air = share_from_flux(p, c_pt, c_air)
plated_air = open_circuit(10.0, c_air)[1]
assert abs(plated_air / (phi_air * (1 - x + kappa) * Q) - 1) < 0.01
h_air = thickness(phi_air * (1 - x), p)

# --- Start-up of diffusion through an initially uniform layer ---
cells = 60
A = np.zeros((cells + 2, cells + 2))
for i in range(cells):
    left = 2.0 if i == 0 else 1.0
    right = 2.0 if i == cells - 1 else 1.0
    A[i, i] = -(left + right) * cells**2
    if i > 0:
        A[i, i - 1] = cells**2
    if i < cells - 1:
        A[i, i + 1] = cells**2
A[cells - 1, cells + 1] = 2 * cells**2   # bulk concentration is one
A[cells, 0] = 2 * cells                  # accumulated flux to electrode
initial = np.ones(cells + 2)
initial[cells] = 0.0


def uptake(electrons, D, c_mM, t):
    amount = (expm(A * D * t / delta**2) @ initial)[cells]
    return electrons * F * c_mM * 1e-6 * delta * amount * 1e6


def excess_electrons(t):
    return (uptake(p, D_pt, c_pt, t) + uptake(n_side, D_o2, c_o2, t)
            - (1 - x) * Q)


t_diff = brentq(excess_electrons, 0.05, 5.0, xtol=1e-5)
phi_diff = uptake(p, D_pt, c_pt, t_diff) / ((1 - x) * Q)
gain_pt = c_pt * (D_pt * t_diff / delta + delta / 3)
gain_o2 = c_o2 * (D_o2 * t_diff / delta + delta / 3)
phi_late = p * gain_pt / (p * gain_pt + n_side * gain_o2)
assert abs(phi_diff / phi_late - 1) < 1e-3
assert abs(phi_diff / phi - 1) < 0.02

# --- Other bath and remaining corrections ---
phi_two = share_from_flux(2, c_pt, c_o2)
h_two = thickness(phi_two * (1 - x), 2)
h_buried = x * theta * sigma * omega_cu
n_pt = eta * m / p * theta
buried_percent = 100 * x * theta / (n_pt + x * theta)
y_low, z_escape, rough = 0.10, 0.05, 0.005
low_valence_factor = (m - y_low) / m
# Escape factor for an otherwise loss-free bath
escape_factor = p * (1 - z_escape) / (p * (1 - z_escape) + 2 * z_escape)
cycles = math.ceil(target / h)
film_rough = sum(h * (1 + rough * k) for k in range(cycles))
closed = h * (cycles + rough * cycles * (cycles - 1) / 2)
assert abs(film_rough / closed - 1) < 1e-12

print("INPUTS (rough typical values)")
print(f"valences m, p, side n: {m}, {p}, {n_side}")
print(f"coverage theta: {theta:.2f}; buried fraction x: {x:.3f}")
print(f"lattice constants Pt, Cu: {a_pt:.3f}, {a_cu:.3f} nm")
print(f"Pt, residual O2, air O2: {c_pt}, {c_o2}, {c_air} mM")
print(f"diffusion constants Pt, O2: {D_pt:.1e}, {D_o2:.1e} cm2/s")
print(f"diffusion layer: {delta*1e4:.0f} um; T: {temperature:.0f} K")
print(f"double layer: {C_dl:.0f} uF/cm2")
print(f"potential, start and stop: {E_start:.2f}, {E_stop:.2f} V")
print("MAIN RESULT")
print(f"surface density sigma: {sigma:.3f} nm^-2")
print(f"layer spacing d: {d:.4f} nm")
print(f"atomic volume Omega of Pt: {omega_pt:.5f} nm3")
print(f"sacrificial charge Q: {Q:.1f} uC/cm2")
print(f"electron share phi: {phi:.4f}")
print(f"efficiency eta: {eta:.4f}")
print(f"Pt added per cycle: {n_pt:.4f} monolayer")
print(f"ideal thickness, eta=1: {thickness(1, p):.4f} nm/cycle")
print(f"thickness h: {h:.4f} nm/cycle = {h*1000:.1f} pm/cycle")
print(f"cycles for {target:.1f} nm: {cycles}")
print("PT(II) BATH, p=2")
print(f"electron share: {phi_two:.4f}; h: {h_two:.4f} nm/cycle")
print(f"thickness ratio to Pt(IV) bath: {h_two/h:.4f}")
print("TESTS")
print(f"largest event-count deviation: {100*worst_count:.3f} %")
print(f"open-circuit model h: {h_run:.4f} nm/cycle")
print(f"time to stop potential: {t_run:.3f} s")
print(f"yield spread, rates 1 to 100 per s: {100*rate_spread:.3f} %")
print(f"extra Pt from stop to 20 s: {100*(late/plated-1):.2f} %")
print("NEGLECTED EFFECTS")
print(f"double-layer charge: {C_dl*(E_stop-E_start):.1f} uC/cm2")
print(f"kappa: {kappa:.4f}; h with it: {h_dl:.4f} nm/cycle")
print(f"relative rise from double layer: {100*(h_dl/h-1):.2f} %")
print(f"air-saturated phi: {phi_air:.4f}; h: {h_air:.4f} nm/cycle")
print(f"diffusion start-up phi: {phi_diff:.4f}")
print(f"change of h from start-up: {100*(phi_diff/phi-1):.2f} %")
print(f"buried Cu thickness: {h_buried:.5f} nm/cycle")
print(f"buried Cu thickness relative to h: {100*h_buried/h:.2f} %")
print(f"buried Cu in film: {buried_percent:.2f} atomic %")
print(f"Cu(I) share {y_low:.2f}: h factor {low_valence_factor:.4f}")
print(f"Pt(II) escape share {z_escape:.2f}: factor {escape_factor:.4f}")
print(f"roughness growth: {rough:.3f} per cycle")
print(f"film, smooth: {cycles*h:.3f} nm; roughening: {film_rough:.3f} nm")
print(f"relative rise from roughening: {100*(film_rough/(cycles*h)-1):.2f} %")
print("PASS")
```

Running it gives:

```
INPUTS (rough typical values)
valences m, p, side n: 2, 4, 4
coverage theta: 1.00; buried fraction x: 0.020
lattice constants Pt, Cu: 0.392, 0.361 nm
Pt, residual O2, air O2: 0.2, 0.005, 0.25 mM
diffusion constants Pt, O2: 1.0e-05, 2.0e-05 cm2/s
diffusion layer: 20 um; T: 298 K
double layer: 30 uF/cm2
potential, start and stop: 0.30, 0.70 V
MAIN RESULT
surface density sigma: 15.029 nm^-2
layer spacing d: 0.2263 nm
atomic volume Omega of Pt: 0.01506 nm3
sacrificial charge Q: 481.6 uC/cm2
electron share phi: 0.9524
efficiency eta: 0.9333
Pt added per cycle: 0.4667 monolayer
ideal thickness, eta=1: 0.1132 nm/cycle
thickness h: 0.1056 nm/cycle = 105.6 pm/cycle
cycles for 5.0 nm: 48
PT(II) BATH, p=2
electron share: 0.9091; h: 0.2016 nm/cycle
thickness ratio to Pt(IV) bath: 1.9091
TESTS
largest event-count deviation: 0.173 %
open-circuit model h: 0.1083 nm/cycle
time to stop potential: 1.195 s
yield spread, rates 1 to 100 per s: 0.129 %
extra Pt from stop to 20 s: 1.11 %
NEGLECTED EFFECTS
double-layer charge: 12.0 uC/cm2
kappa: 0.0249; h with it: 0.1083 nm/cycle
relative rise from double layer: 2.54 %
air-saturated phi: 0.2857; h: 0.0317 nm/cycle
diffusion start-up phi: 0.9550
change of h from start-up: 0.27 %
buried Cu thickness: 0.00354 nm/cycle
buried Cu thickness relative to h: 3.35 %
buried Cu in film: 4.11 atomic %
Cu(I) share 0.10: h factor 0.9500
Pt(II) escape share 0.05: factor 0.9744
roughness growth: 0.005 per cycle
film, smooth: 5.070 nm; roughening: 5.665 nm
relative rise from roughening: 11.75 %
PASS
```
